# Gamma statistics of logarithmic energy loss in equal-mass hard-sphere collisions: a numerical check

```python
"""
Result under test: a hard sphere hits n free stationary spheres of equal mass.
S_n = ln(E0/En) has density s^(n-1) exp(-s)/(n-1)!, with mean n and variance n.
E0: initial energy; En: energy of the original projectile after n collisions.
b: impact parameter; D: distance of centres at contact; Ec: threshold energy.
N: first collision after which the energy is below Ec; N-1 is Poisson with
mean L = ln(E0/Ec). Example: silicon in silicon, energies in eV, lengths in nm.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.interpolate import RegularGridInterpolator
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)
SAMPLES = 200000
E0, EC, N_COLL = 1000.0, 15.0, 5
L = math.log(E0 / EC)


def disc_points(count):
    """Uniform points in the unit disc, by rejection from a square."""
    points = rng.uniform(-1, 1, (2 * count, 2))
    points = points[np.sum(points**2, axis=1) < 1]
    assert len(points) >= count
    return points[:count]


def collide(v, mass_ratio=1.0):
    """Elastic impact on resting spheres; mass_ratio = target/projectile."""
    direction = v / np.linalg.norm(v, axis=1)[:, None]
    side = rng.normal(size=v.shape)
    side -= np.sum(side * direction, axis=1)[:, None] * direction
    side /= np.linalg.norm(side, axis=1)[:, None]
    other = np.cross(direction, side)
    point = disc_points(len(v))
    b2 = np.sum(point**2, axis=1)
    normal = (point[:, :1] * side + point[:, 1:] * other
              + np.sqrt(1 - b2)[:, None] * direction)
    along = np.sum(v * normal, axis=1)[:, None] * normal
    v_new = v - 2 * mass_ratio / (1 + mass_ratio) * along
    v_target = 2 / (1 + mass_ratio) * along
    return v_new, v_target, b2


def square(v):
    return np.sum(v**2, axis=1)


def gamma_tail(s, n):
    """Derived probability that S_n exceeds s."""
    return np.exp(-s) * sum(s**k / math.factorial(k) for k in range(n))


# Vector collisions: conservation, energy ratio, and the two comparison cases
start = np.tile([0.0, 0.0, 1.0], (SAMPLES, 1))
after, target, b2 = collide(start)
assert np.allclose(after + target, start, atol=1e-12)
assert np.allclose(square(after) + square(target), 1, atol=1e-12)
assert np.allclose(square(after), b2, atol=1e-12)

faster_loss = -np.log(np.maximum(square(after), square(target)))
faster_formula = 1 - math.log(2)
assert abs(faster_loss.mean() - faster_formula) < (
    5 * faster_loss.std() / math.sqrt(SAMPLES))

MASS_SI, MASS_B = 28.086, 10.81
ratio_b = MASS_SI / MASS_B
after_b, target_b, _ = collide(start, ratio_b)
assert np.allclose(after_b + ratio_b * target_b, start, atol=1e-12)
assert np.allclose(square(after_b) + ratio_b * square(target_b), 1, atol=1e-12)
loss_b = -np.log(square(after_b))
alpha = ((ratio_b - 1) / (ratio_b + 1))**2
boron_formula = 1 + alpha * math.log(alpha) / (1 - alpha)
assert abs(loss_b.mean() - boron_formula) < 5 * loss_b.std() / math.sqrt(SAMPLES)

# Full chains of collisions, followed well past the threshold
v = start.copy()
log_losses = []
hits = np.zeros(SAMPLES, dtype=int)
for step in range(1, 31):
    v = collide(v)[0]
    total_loss = -np.log(square(v))
    if step <= N_COLL:
        log_losses.append(total_loss)
    hits[(hits == 0) & (total_loss > L)] = step
assert np.all(hits > 0)
s_n = log_losses[-1]
first, second = log_losses[0], log_losses[1] - log_losses[0]
# Tolerances for the correlation, means and variances are five standard errors
correlation = np.corrcoef(first, second)[0, 1]
assert abs(correlation) < 5 / math.sqrt(SAMPLES)
assert abs(s_n.mean() - N_COLL) < 5 * math.sqrt(N_COLL / SAMPLES)
assert abs(s_n.var() - N_COLL) < 5 * math.sqrt(
    (2 * N_COLL**2 + 6 * N_COLL) / SAMPLES)
ordered = np.sort(s_n)
ranks = (np.arange(SAMPLES) + 0.5) / SAMPLES
cdf_distance = np.max(np.abs(1 - gamma_tail(ordered, N_COLL) - ranks))
assert cdf_distance < 2.5 / math.sqrt(SAMPLES)
mean_energy = E0 / 2**N_COLL
sd_energy = E0 * math.sqrt(3.0**-N_COLL - 4.0**-N_COLL)
sample_energy = E0 * np.exp(-s_n)
assert abs(sample_energy.mean() - mean_energy) < 5 * sd_energy / math.sqrt(SAMPLES)
assert abs(sample_energy.std() / sd_energy - 1) < 0.05  # heavy upper tail
assert abs(hits.mean() - 1 - L) < 5 * math.sqrt(L / SAMPLES)
assert abs(hits.var() - L) < 5 * math.sqrt((L + 2 * L**2) / SAMPLES)
poisson = [math.exp(-L) * L**(k - 1) / math.factorial(k - 1) for k in range(1, 11)]
for k, probability in enumerate(poisson, start=1):
    assert abs(np.mean(hits == k) - probability) < 2.5 / math.sqrt(SAMPLES)

# Symbolic convolution from the one-collision density, then its moments
x, y = sp.symbols("x y", positive=True)
density = sp.exp(-x)
for n in range(1, 6):
    if n > 1:
        integrand = sp.simplify(density.subs(x, y) * sp.exp(y - x))
        density = sp.simplify(sp.integrate(integrand, (y, 0, x)))
    claimed = x**(n - 1) * sp.exp(-x) / sp.factorial(n - 1)
    assert sp.simplify(density - claimed) == 0
    mean = sp.integrate(x * density, (x, 0, sp.oo))
    variance = sp.integrate(x**2 * density, (x, 0, sp.oo)) - mean**2
    assert sp.simplify(mean - n) == 0 and sp.simplify(variance - n) == 0


def cos_half_angle(b, energy_cm, potential, far, nodes):
    """Cosine of half the centre-of-mass deflection, from the orbit integral."""
    b = np.asarray(b, dtype=float)
    low, high = np.full(b.shape, 1e-6), np.full(b.shape, far)
    with np.errstate(over="ignore"):
        for _ in range(70):
            middle = (low + high) / 2
            outside = 1 - potential(middle) / energy_cm - (b / middle)**2 > 0
            high = np.where(outside, middle, high)
            low = np.where(outside, low, middle)
    nearest = high[:, None]
    node, weight = np.polynomial.legendre.leggauss(nodes)
    w, weight = (node + 1) / 2, weight / 2
    u = 1 - w**2
    radial = (1 - potential(nearest / u) / energy_cm
              - (b[:, None] * u / nearest)**2)
    integral = np.sum(weight * 2 * w / np.sqrt(radial), axis=1)
    return np.sin(b / high * integral)


# Orbit integral: Coulomb check, then hard spheres as a steep-repulsion limit
b_test = np.array([0.5, 1.0, 2.0])
coulomb = cos_half_angle(b_test, 1.0, lambda r: 1 / r, 100.0, 80)
assert np.allclose(coulomb, 1 / np.sqrt(1 + (0.5 / b_test)**2), atol=1e-5)
b_test = np.array([0.3, 0.5, 0.7])
steep_error = []
for power in (100, 400):
    cosine = cos_half_angle(b_test, 1.0, lambda r: r**(-float(power)), 10.0, 240)
    steep_error.append(np.max(np.abs(cosine**2 - b_test**2)))
assert steep_error[1] < 0.03 and steep_error[1] < 0.5 * steep_error[0]

# Silicon: screened repulsion and the size of the neglected effects
Z, LATTICE, BINDING, TEMPERATURE = 14, 0.543, 5.0, 300.0
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
coulomb_constant = const.e / (4 * math.pi * const.epsilon_0) * 1e9
screening = 0.8854 * bohr / (2 * Z**0.23)
atom_density = 8 / LATTICE**3
neighbour = math.sqrt(3) / 4 * LATTICE
cell_radius = atom_density**(-1 / 3) / math.sqrt(math.pi)


def zbl(r):
    t = r / screening
    screen = (0.1818 * np.exp(-3.2 * t) + 0.5099 * np.exp(-0.9423 * t)
              + 0.2802 * np.exp(-0.4028 * t) + 0.02817 * np.exp(-0.2016 * t))
    return Z**2 * coulomb_constant / r * screen


def contact_distance(energy):
    return brentq(lambda r: zbl(r) - energy / 2, 1e-4, 2.0)


def soft_log_loss(energy, radius):
    """Mean log energy loss for impacts uniform on a disc of given radius."""
    node, weight = np.polynomial.legendre.leggauss(100)
    s = (node + 1) / 2
    cosine = cos_half_angle(s * radius, energy / 2, zbl, 5.0, 80)
    return float(np.sum(weight * s * (-2 * np.log(cosine))))


def soft_count(energy_points, b_points, nodes, walkers=20000):
    """Encounters needed to pass below EC, one atom per cell area."""
    log_e = np.linspace(math.log(EC), math.log(E0), energy_points)
    s = np.linspace(0, 1, b_points)
    table = np.array([cos_half_angle(s * cell_radius, math.exp(e) / 2, zbl,
                                     5.0, nodes) for e in log_e])
    lookup = RegularGridInterpolator((log_e, s), table)
    local_rng = np.random.default_rng(77)
    energy = np.full(walkers, math.log(E0))
    count = np.zeros(walkers, dtype=int)
    for _ in range(2000):
        alive = energy >= math.log(EC)
        if not alive.any():
            break
        impact = np.sqrt(local_rng.random(walkers))
        place = np.clip(energy[alive], log_e[0], log_e[-1])
        cosine = lookup(np.column_stack((place, impact[alive])))
        energy[alive] += 2 * np.log(cosine)
        count[alive] += 1
    assert np.all(energy < math.log(EC))
    return count.mean(), count.std()


d_high, d_low = contact_distance(E0), contact_distance(EC)
path_high = 1 / (atom_density * math.pi * d_high**2)
path_low = 1 / (atom_density * math.pi * d_low**2)
soft_inner = soft_log_loss(E0, d_high)
soft_cell = soft_log_loss(E0, cell_radius)
coarse_mean, _ = soft_count(20, 81, 40)
soft_mean, soft_sd = soft_count(40, 161, 80)
assert abs(soft_mean - coarse_mean) < 0.01 * soft_mean
assert soft_inner < 1 and soft_mean > 1 + L

speed = math.sqrt(2 * E0 * const.e / (MASS_SI * const.atomic_mass))
speed_au = speed / (const.alpha * const.c)
electronic = (8 * math.pi * Z**(7 / 6) / 2**1.5 * speed_au
              * hartree * bohr**2 * atom_density)
electronic_fraction = electronic * path_high / E0
thermal_energy = 1.5 * const.k * TEMPERATURE / const.e
thermal_speed_ratio = math.sqrt(thermal_energy / EC)


def energy_quantile(fraction):
    """Energy below which the given fraction of projectiles lies."""
    s = brentq(lambda t: gamma_tail(t, N_COLL) - fraction, 0, 60)
    return E0 * math.exp(-s)


print(f"Initial energy E0 = {E0:.0f} eV")
print(f"Threshold Ec (rough) = {EC:.0f} eV")
print(f"Number of collisions n = {N_COLL}")
print(f"Sampled chains = {SAMPLES}")
print(f"Sample mean of ln(E0/En) = {s_n.mean():.3f}")
print(f"Sample variance of ln(E0/En) = {s_n.var():.3f}")
print(f"Largest gap of sampled and gamma CDF = {cdf_distance:.4f}")
print(f"Correlation of first two log losses = {correlation:.4f}")
print(f"Mean energy after n = {mean_energy:.2f} eV")
print(f"Sampled mean energy after n = {sample_energy.mean():.2f} eV")
print(f"Standard deviation of energy after n = {sd_energy:.1f} eV")
print(f"E0 exp(-n) = {E0 * math.exp(-N_COLL):.2f} eV")
print(f"Median energy after n = {energy_quantile(0.5):.2f} eV")
print(f"10 percent quantile of energy = {energy_quantile(0.1):.2f} eV")
print(f"90 percent quantile of energy = {energy_quantile(0.9):.1f} eV")
print(f"Probability En < Ec = {gamma_tail(L, N_COLL):.4f}")
print(f"Sampled probability En < Ec = {np.mean(s_n > L):.4f}")
print(f"L = ln(E0/Ec) = {L:.4f}")
print(f"Mean collisions to pass Ec = {1 + L:.3f}")
print(f"Sampled mean collisions = {hits.mean():.3f}")
print(f"Standard deviation of collisions = {math.sqrt(L):.3f}")
print(f"Sampled standard deviation = {hits.std():.3f}")
print("P(N=k), k=1..5: " + " ".join(f"{p:.4f}" for p in poisson[:5]))
print("P(N=k), k=6..10: " + " ".join(f"{p:.4f}" for p in poisson[5:]))
print(f"Mean log loss, faster partner = {faster_formula:.4f}")
print(f"Sampled, faster partner = {faster_loss.mean():.4f}")
print(f"Masses: Si {MASS_SI} u, B {MASS_B} u")
print(f"alpha for B on Si = {alpha:.4f}")
print(f"Mean log loss, B on Si = {boron_formula:.4f}")
print(f"Sampled, B on Si = {loss_b.mean():.4f}")
print(f"Steep repulsion, power 100: ratio error = {steep_error[0]:.4f}")
print(f"Steep repulsion, power 400: ratio error = {steep_error[1]:.4f}")
print(f"Si lattice constant (rough) = {LATTICE} nm")
print(f"Si atom density = {atom_density:.1f} nm^-3")
print(f"Neighbour distance = {neighbour:.3f} nm")
print(f"Head-on contact distance at E0 = {d_high:.4f} nm")
print(f"Head-on contact distance at Ec = {d_low:.4f} nm")
print(f"Hard-sphere free path at E0 = {path_high:.2f} nm")
print(f"Hard-sphere free path at Ec = {path_low:.3f} nm")
print(f"Radius of one-atom cell disc = {cell_radius:.4f} nm")
print(f"ZBL mean log loss at E0, b < D = {soft_inner:.3f}")
print(f"ZBL mean log loss at E0, cell disc = {soft_cell:.3f}")
print(f"ZBL mean encounters to pass Ec = {soft_mean:.2f}")
print(f"ZBL standard deviation = {soft_sd:.2f}")
print(f"Shift on refining ZBL table = {soft_mean - coarse_mean:.4f}")
print(f"Electronic stopping at E0 = {electronic:.1f} eV/nm")
print(f"Electronic loss per free path / E0 = {electronic_fraction:.3f}")
print(f"Binding energy (rough) = {BINDING:.0f} eV")
print(f"Binding energy / Ec = {BINDING / EC:.2f}")
print(f"Target temperature = {TEMPERATURE:.0f} K")
print(f"Classical mean thermal kinetic energy = {thermal_energy:.4f} eV")
print(f"Classical thermal speed / projectile speed at Ec = {thermal_speed_ratio:.3f}")
print("tests ok")
```

It prints:

```
Initial energy E0 = 1000 eV
Threshold Ec (rough) = 15 eV
Number of collisions n = 5
Sampled chains = 200000
Sample mean of ln(E0/En) = 5.001
Sample variance of ln(E0/En) = 5.011
Largest gap of sampled and gamma CDF = 0.0017
Correlation of first two log losses = -0.0016
Mean energy after n = 31.25 eV
Sampled mean energy after n = 31.35 eV
Standard deviation of energy after n = 56.0 eV
E0 exp(-n) = 6.74 eV
Median energy after n = 9.36 eV
10 percent quantile of energy = 0.34 eV
90 percent quantile of energy = 87.8 eV
Probability En < Ec = 0.5899
Sampled probability En < Ec = 0.5897
L = ln(E0/Ec) = 4.1997
Mean collisions to pass Ec = 5.200
Sampled mean collisions = 5.198
Standard deviation of collisions = 2.049
Sampled standard deviation = 2.052
P(N=k), k=1..5: 0.0150 0.0630 0.1323 0.1852 0.1944
P(N=k), k=6..10: 0.1633 0.1143 0.0686 0.0360 0.0168
Mean log loss, faster partner = 0.3069
Sampled, faster partner = 0.3067
Masses: Si 28.086 u, B 10.81 u
alpha for B on Si = 0.1973
Mean log loss, B on Si = 0.6011
Sampled, B on Si = 0.5999
Steep repulsion, power 100: ratio error = 0.0066
Steep repulsion, power 400: ratio error = 0.0017
Si lattice constant (rough) = 0.543 nm
Si atom density = 50.0 nm^-3
Neighbour distance = 0.235 nm
Head-on contact distance at E0 = 0.0489 nm
Head-on contact distance at Ec = 0.1584 nm
Hard-sphere free path at E0 = 2.66 nm
Hard-sphere free path at Ec = 0.254 nm
Radius of one-atom cell disc = 0.1532 nm
ZBL mean log loss at E0, b < D = 0.812
ZBL mean log loss at E0, cell disc = 0.103
ZBL mean encounters to pass Ec = 20.71
ZBL standard deviation = 9.00
Shift on refining ZBL table = 0.0235
Electronic stopping at E0 = 27.9 eV/nm
Electronic loss per free path / E0 = 0.074
Binding energy (rough) = 5 eV
Binding energy / Ec = 0.33
Target temperature = 300 K
Classical mean thermal kinetic energy = 0.0388 eV
Classical thermal speed / projectile speed at Ec = 0.051
tests ok
```
